# Linearised Electron-Phonon Collisions and Out-Scattering in a Degenerate Channel

When a transistor channel is strongly turned on, the electron gas in it can become degenerate: states near the bottom of the band are then mostly full. An electron that could emit a phonon may then find its final state occupied, so the scattering rate of an empty band no longer applies. It is tempting to multiply that rate by the probability that the final state is empty. This gives the rate at which an electron leaves its state, but not the rate at which a small disturbance of the occupation decays, which is what a mobility calculation needs. The second rate follows from linearising the collision term with its Fermi factors in place.

Let \(n_k\) be the mean occupation of state \(k\), for one spin direction, with energy \(E\). The label \(k\) includes the valley. Scattering is taken to be weak, with one phonon of energy \(\hbar\omega\) per event, no change of spin, and no memory between events. Occupations of different states are treated as independent, so the chance of finding \(k\) full and \(k'\) empty is \(n_k(1-n_{k'})\). The phonons remain in equilibrium at the electron temperature \(T\), with

\[
N=\frac{1}{e^{\hbar\omega/k_BT}-1}.
\]

From \(k\), an electron can absorb a phonon and reach a state at \(E+\hbar\omega\), with occupation \(n_+\), or emit one and reach a state at \(E-\hbar\omega\), with occupation \(n_-\). The golden rule gives an upward transition the rate \(KN\) and a downward one \(K(N+1)\). Here \(K\) contains the squared matrix element and the energy delta function, and has the same value for a transition and its reverse. It may differ from one pair of states to another; the pair labels are left out.

The collision term is the rate of arrivals minus the rate of departures:

\[
\left.\frac{dn_k}{dt}\right|_{\rm coll}=\sum_{+}K\,A+\sum_{-}K\,B .
\]

The first sum runs over the upper partners of \(k\), the second over the lower ones. An upper partner sends electrons to \(k\) by emission and receives them by absorption, so

\[
\begin{aligned}
A&=(N+1)n_+(1-n_k)-N n_k(1-n_+)\\
&=(N+1)n_+-Nn_k-(N+1)n_kn_++Nn_kn_+\\
&=(N+1)n_+-Nn_k-n_kn_+ .
\end{aligned}
\]

For a lower partner the roles of absorption and emission are exchanged:

\[
\begin{aligned}
B&=Nn_-(1-n_k)-(N+1)n_k(1-n_-)\\
&=Nn_--(N+1)n_k-Nn_kn_-+(N+1)n_kn_-\\
&=Nn_--(N+1)n_k+n_kn_- .
\end{aligned}
\]

The products of occupations do not cancel. Their coefficients differ by one because emission has the spontaneous part that absorption lacks, and their signs are opposite in \(A\) and \(B\).

Let \(f\), \(f_+\) and \(f_-\) be the equilibrium values of \(n_k\), \(n_+\) and \(n_-\), given by the Fermi function with chemical potential \(\mu\). Since \(f/(1-f)=e^{-(E-\mu)/k_BT}\), raising the energy by \(\hbar\omega\) multiplies this ratio by \(e^{-\hbar\omega/k_BT}\), which equals \(N/(N+1)\). Therefore

\[
(N+1)f_+(1-f)=Nf(1-f_+),\qquad
Nf_-(1-f)=(N+1)f(1-f_-).
\]

Both brackets vanish in equilibrium, pair by pair. This requires the same temperature for electrons and phonons.

Now set \(n_k=f+\delta\), \(n_+=f_++\delta_+\) and \(n_-=f_-+\delta_-\). The equilibrium parts cancel by the relations just found. The product in \(A\) contributes \(-f\delta_+-f_+\delta-\delta\delta_+\), and that in \(B\) contributes \(f\delta_-+f_-\delta+\delta\delta_-\). Collecting terms,

\[
\begin{aligned}
A&=-(N+f_+)\,\delta+(N+1-f)\,\delta_+-\delta\,\delta_+,\\
B&=-(N+1-f_-)\,\delta+(N+f)\,\delta_-+\delta\,\delta_- .
\end{aligned}
\]

For small deviations the last term in each line is dropped. The coefficient of \(-\delta\) in the collision term is the out-scattering rate,

\[
\frac{1}{\tau_{\rm out}}=\sum_{+}K\,(N+f_+)+\sum_{-}K\,(N+1-f_-).
\]

Absorption carries the phonon number plus the final occupation; emission carries the phonon number plus one minus the final occupation. The other linear terms are in-scattering, and their Fermi factors contain the occupation of \(k\) itself.

A full final state thus increases the absorption term, although it blocks absorption. The reason appears when the two contributions are kept apart:

\[
\begin{aligned}
N+f_+&=N(1-f_+)+(N+1)f_+,\\
N+1-f_-&=(N+1)(1-f_-)+Nf_- .
\end{aligned}
\]

The first term on each right-hand side is the departure of an electron from \(k\), with its blocking. The second is an arrival at \(k\) that the extra occupation \(\delta\) prevents. Both pull the occupation back. If \(l\) is the total departure rate of an electron in \(k\), and \(g\) the rate at which \(k\) would be filled when empty, then with all other states held in equilibrium

\[
\frac{dn_k}{dt}=g(1-n_k)-l\,n_k=g-(g+l)n_k .
\]

A deviation decays at the rate \(g+l\), not at \(l\). In equilibrium \(f=g/(g+l)\), hence \(1-f=l/(g+l)\) and

\[
\frac{1}{\tau_{\rm out}}=g+l=\frac{l}{1-f}.
\]

The blocked departure rate must be divided by the probability that the initial state is empty. Detailed balance gives the same relation for each process separately, for example \(N+f_+=N(1-f_+)/(1-f)\).

These coefficients were compared with numerical derivatives of the full nonlinear collision term for 20 states on four equally spaced levels, with random couplings between 0 and 1 and a phonon energy of \(1.3\,k_BT\). The largest difference was \(1.7\times10^{-14}\), in the units of the couplings.

The in-scattering terms are needed for conservation of particles. Write each deviation as \(\delta=f(1-f)\varphi\), and similarly for the partners. In \(A\), the out-scattering term becomes

\[
-(N+f_+)f(1-f)\varphi=-Nf(1-f_+)\varphi .
\]

For the in-scattering term, use \(N+1-f=(N+1)(1-f)+Nf\) and then detailed balance:

\[
\begin{aligned}
(N+1-f)f_+(1-f_+)
&=(N+1)(1-f)f_+(1-f_+)+Nf(1-f_+)f_+\\
&=Nf(1-f_+)\,[(1-f_+)+f_+]\\
&=Nf(1-f_+).
\end{aligned}
\]

To linear order, then, \(A=P(\varphi_+-\varphi)\) with \(P=Nf(1-f_+)\), the equilibrium traffic between the two states per unit \(K\). The upper state sees the same pair with the opposite sign, because \(P\) is also its traffic downward. What one state gains the other loses, and the number of electrons is conserved. Multiplying by \(\varphi\) and adding both members of a pair gives \(-KP(\varphi_+-\varphi)^2\), which is never positive. Summed over all pairs, this is half the rate of change of \(\sum f(1-f)\varphi^2\), so the linearised collisions cannot make this measure of the deviation grow.

Three limits show what the Fermi factors do. In a nearly empty band the rate returns to \(N\) for absorption and \(N+1\) for emission. For absorption this needs \(f_+\ll N\), which holds when \(f\ll1\); for emission it needs \(f_-\ll N+1\), which holds when \(f_-\ll1\).

In the opposite limit, \(T\to0\), \(N\) vanishes and the Fermi function becomes a step. For \(E>\mu+\hbar\omega\) the emission factor is one: an added electron can fall into an empty state. For \(E<\mu-\hbar\omega\) the absorption factor is one, although there are no phonons to absorb. It describes a missing electron being replaced by one from above, which emits a phonon. Between these energies both factors vanish. At finite temperature and \(E=\mu\), with \(x=\hbar\omega/k_BT\),

\[
N+f_+=\frac{1}{e^x-1}+\frac{1}{e^x+1}
=\frac{2e^x}{e^{2x}-1}=\frac{1}{\sinh x}.
\]

The emission factor has the same value there, since \(1-f_-=f_+\) at \(E=\mu\), provided that a final state exists.

The third limit is a phonon energy far below \(k_BT\). If \(K\) is the same upward and downward, the factors add to \(2N+1-(f_--f_+)\). The bracket becomes small while \(N\) becomes large, so the Fermi factors drop out of nearly elastic scattering. For a 5 meV phonon at 300 K and \(E=\mu\), the sum differs from \(2N+1\) by 0.93 %.

The out-scattering rate becomes a relaxation rate for the current when in-scattering cancels. Take a two-dimensional subband with isotropic mass \(m\), energy \(E\) measured from its edge, and a coupling that does not depend on the scattering angle. A uniform field \(\mathcal E\) along \(x\) produces a deviation that is odd in \(k_x\). At each partner energy the in-scattering coefficient is the same for all directions, so the sum over \(\delta_+\) or \(\delta_-\) vanishes. With \(\hbar\,dk_x/dt=-e\mathcal E\), the steady Boltzmann equation reads

\[
-e\mathcal E v_x\frac{\partial f}{\partial E}=-\frac{\delta}{\tau_{\rm out}}
\quad\Rightarrow\quad
\delta=e\mathcal E\tau_{\rm out}v_x\frac{\partial f}{\partial E}.
\]

The derivative is negative, so fewer electrons move along the field, as their negative charge requires. The drift velocity is \(\sum v_x\delta/\sum f=-\mu_e\mathcal E\), where \(\mu_e\) is the mobility. The average of \(v_x^2\) over directions is \(E/m\), and the density of states is constant, hence

\[
\mu_e=\frac{e}{m}\,
\frac{\int_0^\infty E\,\tau_{\rm out}(E)\left(-\partial f/\partial E\right)dE}
{\int_0^\infty f\,dE}.
\]

Intervalley phonons in silicon can be modelled with such a coupling. For polar optical phonons in III-V channels the coupling depends on the momentum transfer. The out-scattering factors remain valid, but in-scattering then has to be solved for as well.

As an example, take a (100) silicon-on-insulator channel of thickness \(W=3\) nm between two gates, at 300 K, with \(n_s=10^{13}\) electrons per cm². Only the lowest subband is kept. It has two valleys, and a phonon of 62 meV carries electrons from one to the other. The parameters are rough typical values: \(m=0.19\,m_e\), coupling \(D=1.1\times10^9\) eV/cm and mass density \(\rho=2.33\) g/cm³.

The squared matrix element, per unit phonon factor, is \(\hbar D^2|I(q_z)|^2/(2\rho\omega V)\), where \(V\) is the crystal volume and \(I\) the Fourier transform of the electron density across the channel. Summing over \(q_z\) replaces \(|I|^2/V\) by \(F/\mathcal A\), where \(\mathcal A\) is the area and \(F\) the integral of the squared density. For hard walls,

\[
F=\frac{4}{W^2}\int_0^W\sin^4\frac{\pi z}{W}\,dz
=\frac{4}{W^2}\,\frac{3W}{8}=\frac{3}{2W}=0.50\ \text{nm}^{-1}.
\]

One final valley and one spin offer \(\mathcal Am/(2\pi\hbar^2)\) states per unit energy. From here on \(K\) denotes the sum over all final states at one energy:

\[
K=\frac{2\pi}{\hbar}\,\frac{\hbar D^2F}{2\rho\omega\mathcal A}\,
\frac{\mathcal Am}{2\pi\hbar^2}
=\frac{D^2Fm}{2\hbar^2\rho\omega}=5.51\ \text{ps}^{-1}.
\]

Two spins and two valleys give \(n_s=(2m/\pi\hbar^2)\,k_BT\ln(1+e^{\mu/k_BT})\), from which \(\mu=60.6\) meV. The phonon number is \(N=0.100\).

At \(E=20\) meV emission is closed, because the final energy would lie below the subband edge. The state above has \(f_+=0.304\), so the absorption factor is \(0.100+0.304=0.404\), about four times the empty-band value. The rate is \(5.51\times0.404=2.23\) ps\(^{-1}\), and the time 0.45 ps. At \(E=\mu\), just below the emission threshold, \(f_+=0.083\), the factor is 0.183 and the time 0.99 ps. The blocked departure factor there is \(0.100\times(1-0.083)=0.092\); division by \(1-f=0.5\) restores 0.183.

At 100 meV both processes are open. Absorption has \(0.100+0.019=0.119\). Emission leads to a state with \(f_-=0.706\) and has \(1.100-0.706=0.394\). The sum, 0.513, gives 2.83 ps\(^{-1}\) and 0.35 ps, whereas an empty band would have \(0.100+1.100=1.200\). In this gas the Fermi factors slow relaxation at high energy and speed it up at low energy.

The mobility limited by this phonon alone is about 4100 cm²/Vs. Solving the full linear system with in-scattering, on a grid of energies and eight directions, gives the same value within 0.1 %. With density, \(\mu\) and \(K\) held fixed, omitting the Fermi factors from the rate gives about 5200 cm²/Vs, roughly a quarter above the proper value; the errors at low and high energy have opposite signs and partly compensate. Keeping only blocked departures gives about 8300 cm²/Vs, twice the proper value. That choice lengthens every relaxation time, by the factor \(1/(1-f)\).

A real channel of this kind has a much lower mobility, roughly a few hundred cm²/Vs. Of the assumptions tested here, that of a single phonon fails most clearly. Adding acoustic phonons, with a rough deformation potential of 9 eV, brings the result to about 1600 cm²/Vs. Thickness roughness of 0.2 nm height and 1.5 nm correlation length, with a Gaussian correlation, added to the main phonon alone, gives about 3200 cm²/Vs; scattering to the other four valleys, added in the same way, lowers the mobility by only about 1 % if the walls are hard, a figure that depends strongly on that assumption, as noted below. All of these together give about 1400 cm²/Vs, still well above the real range. Charged defects, phonons of the gate insulator, and stronger roughness or acoustic coupling than assumed are possible causes of the remainder, which is not resolved here.

The other simplifications examined here have smaller effects than the gap that remains. In a flat well with hard walls, the second subband and the other valleys each hold about 2 % as many electrons as the lowest subband. For the other valleys this figure is not robust, because their light mass across the channel makes their energy sensitive to the walls. A finite oxide barrier of 3.1 eV, with an oxide mass of 0.4 to 0.5 \(m_e\), brings them from 174 meV down to about 100 meV above the lowest subband. They then hold 25 to 30 % as many electrons as the lowest subband, \(\mu\) falls to about 44 meV, and scattering into them lowers the one-phonon mobility of the lowest subband by roughly a quarter. The figures that follow are again for hard walls. The charge in the channel bends the band. Spread evenly, it would raise the centre by 58 meV and lower \(F\), and with it \(K\), by 3 %. Since the electrons gather near the middle, the figures are closer to 80 meV and 5 %, and the share of the second subband rises to about 3.5 %. The second subband also offers final states to electrons in the lowest one. For this phonon alone, that lowers the mobility by about 6 % in a flat well and by roughly 10 % in the bent one. Nonparabolicity of 0.5 per eV would make the mass at \(\mu\) about 6 % larger than at the subband edge, and would lower the one-phonon mobility by about 12 %, before any change of the edge mass by confinement is counted. Level broadening from this phonon at 100 meV is 1.9 meV, small beside \(k_BT=25.9\) meV. Temperature has a larger effect: at 400 K and the same density, the one-phonon mobility falls to about 2400 cm²/Vs.

Linear response also limits the field. The deviation is no longer small when \(e\mathcal Ev\tau_{\rm out}\) approaches \(k_BT\), which at \(E=\mu\) happens near 0.8 kV/cm for this phonon alone. In this one-phonon model, the steady-state mobility at 0.5 kV/cm lies about 5 % below the linear-response value. About half of this is not due to the strength of the field. A single phonon energy connects only states whose energies differ by multiples of \(\hbar\omega\), so it cannot by itself restore the Fermi function, and the steady state is already about 2.4 % below the linear value at 0.02 kV/cm. In a real channel the relaxation times are much shorter, so the same condition is reached only at higher fields, but heating of the electrons must then be checked separately. Beyond linear response, the action of the field on \(\delta\) itself and the products \(\delta\delta_+\) and \(\delta\delta_-\) must be kept, and the electrons heat up. If the phonons also leave equilibrium, by \(\delta N\), differentiating \(A\) and \(B\) with respect to \(N\) adds \(K(f_+-f)\,\delta N\) and \(K(f_--f)\,\delta N\) to the linear equation. The out-scattering coefficient keeps its form, but electrons and phonons must then be solved for together. The numerical output lists the remaining values.

## Values computed for the example and the checks

```
largest error of linear coefficients, random test: 1.7e-14
temperature: 300 K, kT: 25.85 meV
channel width: 3.0 nm, sheet density: 1.0e+13 cm^-2
in-plane mass: 0.190 m_e, normal mass: 0.916 m_e
phonon energy: 62.0 meV, coupling D: 1.10e+09 eV/cm
mass density: 2.33 g/cm^3
form factor F: 0.5000 nm^-1, by overlap: 0.5000 nm^-1
rate constant K: 5.506 ps^-1, rebuilt: 5.509 ps^-1
phonon number N: 0.1000
chemical potential above subband edge: 60.63 meV
E = 20.00 meV: f = 0.8280, f_up = 0.3044
  emission closed: final energy below subband edge
  absorption factor 0.4043, emission factor 0.0000
  out rate 2.226 ps^-1, time 0.449 ps
E = 60.63 meV: f = 0.5000, f_up = 0.0833
  emission closed: final energy below subband edge
  absorption factor 0.1833, emission factor 0.0000
  out rate 1.009 ps^-1, time 0.991 ps
E = 100.00 meV: f = 0.1790, f_up = 0.0194
  f_down = 0.7059
  absorption factor 0.1194, emission factor 0.3941
  out rate 2.827 ps^-1, time 0.354 ps
mobility, this phonon only: 4146 cm2/Vs
mobility, full linear system: 4145 cm2/Vs
faulty, no Fermi factors: 5212 cm2/Vs
faulty, blocked departures only: 8310 cm2/Vs
neglected effects:
acoustic: D = 9.0 eV, sound speed = 9.0 km/s
acoustic rate: 3.367 ps^-1
mobility with acoustic added: 1567 cm2/Vs
other valleys: D = 2.0e+08 eV/cm, phonons 47 and 59 meV
mobility, main phonon + other valleys: 4100 cm2/Vs
roughness: height 0.2 nm, correlation 1.5 nm
mobility, main phonon + roughness: 3180 cm2/Vs
mobility with all of these: 1416 cm2/Vs
second subband: 136.8 meV up, relative filling 2.1 %
other valleys: 174.3 meV up, relative filling 2.2 %
band bending at centre: 58.0 meV
bent well: F changes by -3.2 %, second subband at 128.0 meV
nonparabolic mass rise at mu (0.5 per eV): 6.1 %
mobility at 400 K, this phonon only: 2367 cm2/Vs
level broadening hbar/tau at 100 meV: 1.86 meV
field where e*F*v*tau = kT at mu: 0.78 kV/cm
5 meV phonon: factor sum differs from 2N+1 by 0.93 %
```
